# Flat-Band Voltage Shift from Fixed Charge in a Gate Oxide

## Result and setting

A gate electrode occupies $x<0$, an oxide fills $0<x<d$, and a monolayer semiconductor, the channel, lies at $x=d$. The oxide contains fixed charge of density $\rho(x)$. The gate voltage at which the channel is neutral and free of field is

$$
V_{\rm FB}=W_g-W_{\rm ch}+\Delta V,\qquad
\Delta V=-\frac{4\pi}{\kappa}\int_0^d x\,\rho(x)\,dx .
\tag{1}
$$

Here $W_g$ and $W_{\rm ch}$ are the work functions of the gate and of the neutral channel, and $\kappa$ is the relative permittivity of the oxide. Each charge is weighted by its distance $x$ from the gate. Positive charge makes the flat-band voltage more negative.

The algebra uses Hartree atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$. An electron has charge $-1$, so its electrostatic energy at potential $\phi$ is $-\phi$. In SI units $4\pi/\kappa$ becomes $1/(\varepsilon_0\kappa)$.

Equation (1) rests on these assumptions:

- The gate surface is an equipotential, and the channel is grounded.
- The permittivity is uniform in the oxide. This is relaxed below.
- The fixed charge does not change with gate voltage.
- Interface dipoles are omitted. A dipole that is the same with and without the oxide charge would change $V_{\rm FB}$ but not $\Delta V$.

In a thick semiconductor, flat band means that the band edges do not bend with depth. A monolayer has no depth in which they could bend. The condition used here is that its mean net charge, carriers plus dopants, is zero and that no field enters it from behind.

## From three dimensions to one

Real oxide charges are discrete. Let $\rho_3(x,y,z)$ be their density and $\Phi$ the full potential. With a permittivity that depends at most on $x$, Poisson's equation is

$$
\frac{\partial}{\partial x}\!\left(\kappa\frac{\partial\Phi}{\partial x}\right)
+\kappa\left(\frac{\partial^2\Phi}{\partial y^2}+\frac{\partial^2\Phi}{\partial z^2}\right)=-4\pi\rho_3 .
\tag{2}
$$

Average this over a large area $A$ parallel to the gate. By the divergence theorem in the plane, the lateral term becomes a line integral of the lateral field around the edge of $A$, divided by $A$. For bounded lateral fields it scales as perimeter over area and vanishes for a wide device. Denote the averages of $\Phi$ and $\rho_3$ by $\phi(x)$ and $\rho(x)$, and define

$$
E=-\frac{d\phi}{dx},\qquad D=\kappa E .
\tag{3}
$$

The average of (2) is then

$$
\frac{dD}{dx}=4\pi\rho(x).
\tag{4}
$$

Discreteness has dropped out of the equation for the mean potential. It remains in the lateral fluctuations, which are estimated later.

## Derivation of the distance weight

Let $\sigma_{\rm ch}$ be the mean net charge per area of the channel. Gauss's law across the monolayer gives

$$
D(d^+)-D(d^-)=4\pi\sigma_{\rm ch}.
\tag{5}
$$

At flat band both $D(d^+)$ and $\sigma_{\rm ch}$ vanish, so $D(d^-)=0$. A charge sheet at the oxide-channel interface is counted in $\rho$, and $d^-$ lies between that sheet and the channel. Integrating (4) from $x$ to $d^-$ gives $0-D(x)=4\pi\int_x^d\rho\,dx'$, or

$$
D(x)=-4\pi\int_x^d\rho(x')\,dx' .
\tag{6}
$$

The field at $x$ is set by the charge between $x$ and the channel. For positive charge it points toward the gate. Inside the metal the field is zero, so the charge per area on the gate is

$$
\sigma_g=\frac{D(0)}{4\pi}=-\int_0^d\rho(x)\,dx .
\tag{7}
$$

At flat band the gate therefore carries the whole countercharge.

The potential difference across the oxide follows from (3) and (6):

$$
\phi(0)-\phi(d)=\int_0^d E\,dx
=-\frac{4\pi}{\kappa}\int_0^d dx\int_x^d dx'\,\rho(x').
\tag{8}
$$

The double integral covers the triangle $0<x<x'<d$. Doing the $x$ integral first, at fixed $x'$, lets $x$ run from $0$ to $x'$:

$$
\int_0^d dx\int_x^d dx'\,\rho(x')
=\int_0^d dx'\,\rho(x')\int_0^{x'}dx
=\int_0^d x'\rho(x')\,dx' .
\tag{9}
$$

Equations (8) and (9) give $\phi(0)-\phi(d)=\Delta V$, with $\Delta V$ as in (1).

The inner integral in (9) contains the physics. A charge sheet at $x'$ and its countercharge on the gate form a parallel-plate capacitor of thickness $x'$. Its field fills the region between gate and sheet and is absent between sheet and channel. The voltage it contributes is proportional to the thickness that the field crosses.

It remains to relate potentials to the applied voltage. Set the Fermi energy of the grounded channel to zero. The gate's Fermi energy is then $-V_G$, and the local vacuum level at its surface is $-\phi(0)$. The work function is the difference between the two:

$$
W_g=-\phi(0)+V_G .
\tag{10}
$$

For the neutral channel, likewise, $W_{\rm ch}=-\phi(d)$. Hence

$$
V_{\rm FB}=W_g+\phi(0)=W_g+\phi(d)+\Delta V=W_g-W_{\rm ch}+\Delta V,
\tag{11}
$$

which completes the proof of (1).

## The same weight from Coulomb's law

Consider one point charge $q$ at height $z<d$ above a grounded gate, in a medium that has permittivity $\kappa$ everywhere above the gate. The gate is represented by an image charge $-q$ at height $-z$. At lateral distance $r$ in the channel plane,

$$
\Phi(r)=\frac{q}{\kappa}\left[\frac{1}{\sqrt{r^2+(d-z)^2}}-\frac{1}{\sqrt{r^2+(d+z)^2}}\right].
\tag{12}
$$

Since $\int_0^R r\,dr/\sqrt{r^2+a^2}=\sqrt{R^2+a^2}-a$ for $a>0$, the integral over a disc of radius $R$ is

$$
\frac{2\pi q}{\kappa}\left[\sqrt{R^2+(d-z)^2}-\sqrt{R^2+(d+z)^2}-(d-z)+(d+z)\right].
\tag{13}
$$

The difference of the square roots tends to zero as $R\to\infty$, which leaves

$$
\int\Phi\,d^2r=\frac{4\pi q z}{\kappa}.
\tag{14}
$$

With $N$ such charges per area, the mean channel potential rises by $4\pi Nqz/\kappa$. If the channel is neutral and no field exists behind it, a change of gate potential moves the channel potential by the same amount. The gate must therefore be lowered by $4\pi Nqz/\kappa$ to restore the original mean potential. This is (1) for a sheet at $z$.

## Limits and what a measurement can determine

With the oxide capacitance per area $C=\kappa/(4\pi d)$, the shift reads

$$
\Delta V=-\frac1C\int_0^d\frac{x}{d}\,\rho(x)\,dx .
\tag{15}
$$

A sheet at the surface of a perfectly screening gate gives no shift, because its countercharge is adjacent to it. A real metal screens over a finite vacuum-equivalent length $\lambda$, which changes the weight $x/\kappa$ to $x/\kappa+\lambda$ for every charge; for $\lambda$ between 0.015 and 0.06 nm and the $3\times10^{12}$ charges per cm$^2$ of the example below, this adds $-0.008$ to $-0.03$ V. A sheet of $N$ unit positive charges per area at the channel gives the full value $-N/C$. The same number spread uniformly, $\rho=N/d$, gives half of it, since $\int_0^d x\,dx/d^2=1/2$.

One flat-band voltage determines at most the first moment of the charge, and only if the work functions are known. For example, $N$ charges per area at $d$ and $2N$ at $d/2$ give the same shift, although by (7) their gate charges differ by a factor of two.

Oxides of different thickness supply more information if they share the same $\kappa$ and charge densities. Suppose each contains a sheet $N_1$ at fixed distance $a$ from the gate, a uniform density $\rho_0$, and a sheet $N_2$ at the channel. Then (1) gives

$$
\Delta V=-\frac{4\pi}{\kappa}\left(N_1a+N_2d+\tfrac12\rho_0d^2\right).
\tag{16}
$$

For a perfectly screening gate the linear and quadratic terms identify $N_2$ and $\rho_0$. A finite $\lambda$ turns the linear coefficient into $N_2+\kappa\lambda\rho_0$, up to 6% above $N_2$ for the densities of the example below. The constant term cannot be separated from $W_g-W_{\rm ch}$ by this series.

## Away from flat band

Let the channel hold a net charge, still with no field behind it. Equation (5) then gives $D(d^-)=-4\pi\sigma_{\rm ch}$. Integrating the field by parts and using (4),

$$
\int_0^d E\,dx=\big[xE\big]_0^{d^-}-\int_0^d x\frac{dE}{dx}\,dx
=-\frac{\sigma_{\rm ch}}{C}+\Delta V .
\tag{17}
$$

Write $\phi_s=\phi(d)$ for the channel potential. With (10),

$$
V_G=W_g+\phi_s-\frac{\sigma_{\rm ch}}{C}+\Delta V .
\tag{18}
$$

For the hole-conducting channel used below, the valence edge lies at energy $-\phi_s-I$, where $I$ is the ionization energy. A parabolic band in two dimensions has the constant density of states $g=g_dm_h/(2\pi)$, with $m_h$ the hole mass and $g_d$ the total spin-valley degeneracy. Let $T$ denote temperature times Boltzmann's constant. Integrating the hole occupation over the energy $\epsilon$ below the valence edge gives

$$
p=\int_0^\infty\frac{g\,d\epsilon}{1+e^{(\epsilon+\phi_s+I)/T}}
=gT\ln\!\left[1+e^{-(\phi_s+I)/T}\right].
\tag{19}
$$

With $N_A$ ionized acceptors per area, $\sigma_{\rm ch}=p-N_A$. At a given hole density both $\sigma_{\rm ch}$ and $\phi_s$ are fixed, so in (18) the oxide charge enters through $\Delta V$ alone. For a laterally uniform channel potential, the whole curve of hole density against gate voltage therefore moves rigidly. Discrete charges add a density-dependent correction, discussed under lateral fluctuations.

This was tested by solving Poisson's equation together with (19) on a grid, with the device parameters of the example below, for the sign-changing profile

$$
\rho(x)=\frac{5N}{d}\left[0.6+2\sin\frac{7x}{d}\right],\qquad N=10^{12}\ {\rm cm^{-2}} .
\tag{20}
$$

Equation (1) predicts a shift of $-0.1008$ V. At hole densities of $0.3$, $1$ and $5\times10^{12}$ cm$^{-2}$ the numerical shifts agree with it to within $9\times10^{-6}$ of its value. This residual equals the trapezoid-rule error of the first moment on the 1000-cell grid.

## When distance is no longer the weight

If $\kappa$ depends on $x$, equation (6) still holds, but $1/\kappa(x)$ stays inside the integral in (8). Exchanging the order as before gives

$$
\Delta V=-4\pi\int_0^d u(x)\rho(x)\,dx,\qquad
u(x)=\int_0^x\frac{dx'}{\kappa(x')} .
\tag{21}
$$

The weight is now the distance from the gate with each segment divided by its own permittivity. For uniform $\kappa$ it returns to $x/\kappa$.

Take $\kappa(x)=6+8(x/d)^2$ and the profile (20). The numerical solution and (21) both give $-0.158$ V. Weighting by plain distance, with $u(x)$ replaced by $x\,u(d)/d$ so that the total capacitance is kept, gives $-0.125$ V, which is 21% too small in magnitude. The size of the error depends on where the charge sits: with the same $\kappa(x)$ it is 13% for a uniform charge, 6% for the three groups of the example below, and zero for a sheet at the channel. Uniform permittivity is thus a real condition for the distance law.

## Worked example: a gallium oxide gate insulator

Consider a 10 nm Ga$_2$O$_3$ film with $\kappa=10$ on a hole-conducting monolayer at 300 K. The gate work function is 5.00 eV. The channel has $I=5.30$ eV, $m_h=0.5$, $g_d=2$ and $N_A=10^{12}$ cm$^{-2}$. Setting $p=N_A$ in (19) gives $W_{\rm ch}=5.259$ eV, so without oxide charge $V_{\rm FB}=5.000-5.259=-0.259$ V. Here $N_A$ is a fixed density of ionized acceptors. The Fermi level lies only 0.041 eV above the valence edge, while an effective-mass acceptor binds by roughly 0.1 to 0.2 eV if it lies 0.3 nm off the plane or is screened by the monolayer's valence electrons (with $\kappa_b=3.9$ behind the channel, as below). A purely hydrogenic acceptor in the plane would bind by more than 0.5 eV. The range 0.1 to 0.2 eV is used in what follows. If $10^{12}$ cm$^{-2}$ were the total density of such acceptors, only about a quarter or fewer would be ionized at 300 K, and $W_{\rm ch}$ would be about 5.17 to 5.22 eV. This changes $V_{\rm FB}$ but not $\Delta V$.

The oxide holds three groups of positive charge, each with $N=10^{12}$ elementary charges per cm$^2$: a sheet 1 nm from the gate, a uniform distribution, and a sheet at the channel. The capacitance is $0.885\ \mu$F/cm$^2$, and the full shift of one group is

$$
\frac{eN}{C}=\frac{1.602\times10^{-7}\ {\rm C/cm^2}}{0.8854\times10^{-6}\ {\rm F/cm^2}}=0.181\ {\rm V}.
\tag{22}
$$

The mean distances are 1, 5 and 10 nm, so the weights $x/d$ are 0.1, 0.5 and 1. The shifts are $-0.018$, $-0.090$ and $-0.181$ V. Together,

$$
\Delta V=-(0.1+0.5+1)\times0.181\ {\rm V}=-0.290\ {\rm V},
\tag{23}
$$

or $-0.0106$ hartree$/e$. The flat-band voltage becomes $-0.259-0.290\approx-0.55$ V, as the grid solution also finds.

If the whole shift were attributed to a sheet at the channel, one would infer $1.6\times10^{12}$ charges per cm$^2$, whereas the oxide contains $3\times10^{12}$. The field in the oxide is not zero at flat band. It is strongest at the gate surface, where all the oxide charge contributes and its magnitude is $3\times0.181\ {\rm V}/10\ {\rm nm}$, or 0.54 MV/cm.

## Lateral fluctuations

The mean potential obeys (1), but a discrete charge also produces components that vary along the plane. Consider a unit charge at height $z$ and the lateral Fourier component $\phi_k(x)$ of its potential at wave number $k$:

$$
\phi_k''-k^2\phi_k=-\frac{4\pi}{\kappa}\delta(x-z),\qquad \phi_k(0)=0 .
\tag{24}
$$

Behind the channel, in a thick medium of permittivity $\kappa_b$, the potential decays as $e^{-k(x-d)}$. Let the channel respond linearly with charge $-\chi\phi_k(d)$, where $\chi=-dp/d\phi_s$. Gauss's law (5) gives

$$
\kappa\phi_k'(d^-)=-(\kappa_bk+4\pi\chi)\,\phi_k(d).
\tag{25}
$$

Multiply (24) by $\sinh kx$ and integrate from 0 to $d$. Two integrations by parts turn the left side into $\sinh(kd)\,\phi_k'(d^-)-k\cosh(kd)\,\phi_k(d)$. The terms at the gate vanish. Inserting (25) and solving,

$$
\phi_k(d)=\frac{4\pi\sinh kz}{k\,[\kappa\cosh kd+\kappa_b\sinh kd]+4\pi\chi\sinh kd}.
\tag{26}
$$

For $\chi=0$ and $k\to0$ this becomes $4\pi z/\kappa$, in agreement with (14) and independent of $\kappa_b$. The distance weight is the long-wavelength limit of $\sinh(kz)/k$.

For independent random positions, each small area element holds a Poisson number of charges whose variance equals its mean. With $N$ charges per area the variance is therefore $N\int\Phi^2\,d^2r$, where $\Phi$ is the channel potential of one charge. By Parseval's theorem, the variance of the channel potential is $N\int_0^\infty\phi_k^2(d)\,k\,dk/(2\pi)$. The variances of the three groups add. With $\kappa_b=3.9$ and no charge closer than 0.3 nm to the channel, the rms fluctuation is 0.092 V without channel screening and 0.043 V with the linear response of the neutral channel. These values depend on the assumed standoff: the screened value is 0.054 V at 0.15 nm and 0.032 V at 0.6 nm. Applied to the mean as well, the 0.3 nm standoff would change $\Delta V$ from $-0.290$ to $-0.281$ V. The response $\chi$ is taken independent of $k$, which overstates screening at short wavelength; the wave-number-dependent (Lindhard) response of the holes gives 0.047 V at 0.3 nm. The polarizability of the monolayer's valence electrons is omitted. It adds $2r_0k^2$ to $4\pi\chi$, and a screening length $r_0=4.5$ nm lowers the unscreened value to 0.075 V and the screened value to about 0.03 V. The standoff region is given the oxide permittivity; a 0.3 nm gap of permittivity 2 or 1 would lower the screened value from 0.043 V to 0.033 or 0.024 V and the unscreened value to 0.086 or 0.078 V. The ionized acceptors are treated as a smooth background. Counted as a fourth random group at the same standoff, they would raise the screened value to 0.059 V.

These fluctuations also affect the neutrality condition. The hole density (19) is a convex function of $\phi_s$, so fluctuations raise its average at fixed mean potential. To restore $\langle p\rangle=N_A$, the mean potential must rise. For Gaussian fluctuations of 0.043 V the rise is 0.026 V, and $V_{\rm FB}$ moves up by that amount. For rms values of 0.03 and 0.059 V the rise is 0.013 and 0.045 V. Within the local relation (19) the sign follows from convexity, but the size is only an order-of-magnitude estimate. The fluctuation is comparable to or larger than the thermal voltage, so linear screening is not well justified. The Gaussian form is assumed, although each group has only about one charge per $(10\ {\rm nm})^2$ and the unscreened potential has a skewness near 2, and the rms value carries the uncertainties listed above. The correction also depends on hole density through $\chi$ and the curvature of (19), so discrete charges distort the curve of hole density against gate voltage as well as shifting it.

## The model beside a real device

The film thickness, permittivity and charge density are rough values for a thin deposited Ga$_2$O$_3$ gate oxide. The charge distribution is chosen to display the weighting and does not describe a particular film. A hole-conducting channel was chosen because the electron affinity of Ga$_2$O$_3$ is roughly 4 eV. A monolayer with $I=5.3$ eV and a gap of 1.3 to 2.0 eV has an affinity of 4.0 to 3.3 eV, so conduction electrons in it would meet little or no barrier against leakage into the oxide. Under hole conduction the channel Fermi level at neutrality lies 1.26 eV below the oxide conduction edge.

Real films break the assumptions of uniform permittivity and bias-independent charge. Replacing the last nanometre before the channel by a layer with $\kappa=4$ changes the shift by $-0.028$ V, about 10% of $\Delta V$, if all charges keep their positions, so that the sheet lies on the channel side of the layer. If the sheet lies instead at the boundary between the Ga$_2$O$_3$ and the layer, 9 nm from the gate, the change is $+0.017$ V, or $+0.035$ V if the layer itself holds no charge. A 10% larger $\kappa$ throughout the oxide changes it by $+0.026$ V. Interface traps with density $10^{12}$ cm$^{-2}$eV$^{-1}$ that change occupation over 0.1 eV contribute 0.018 V. That contribution is proportional to the trap density, so a tenfold density would give 0.18 V, as much as the channel sheet. Because trap charge varies with bias, it also distorts the transfer curve.

A voltage of 1 V across a 300 nm back oxide with $\kappa_b=3.9$ violates $D(d^+)=0$. The boundary term in (17) then contributes $(3.9\times10)/(10\times300)\times1\ {\rm V}=0.013$ V in magnitude. Operation at 400 K raises $V_{\rm FB}$ by 0.024 V through $W_{\rm ch}$ if the ionized acceptor density, $I$ and $W_g$ stay fixed, while $\Delta V$ is unchanged if $\kappa$ and the fixed charge are.

The oxide field at flat band is about a tenth of a rough breakdown field of 5 MV/cm. For electrons leaving the gate the barrier is $5.0-4.0=1.0$ eV. With an oxide electron mass of 0.3, the tunnelling probability across the film is of order $e^{-51}$ in the WKB approximation for an electron at the gate Fermi energy. At flat band that energy lies 0.59 eV above the channel valence edge, in the gap; for the empty hole states at the valence edge the same estimate gives about $e^{-67}$. Both values assume a parabolic oxide band and no image force. A two-band dispersion with a gap of 4.8 eV changes them to about $e^{-46}$ and $e^{-56}$, and the image force lowers each exponent by 1 to 2 more. In a uniform field equal to that at the gate, the image force, evaluated with an optical permittivity of 3.6 rather than the static value of 10, would lower the barrier by 0.15 eV, and thermionic emission would then give about $1.5\times10^{-8}$ A/cm$^2$. This counts only emission over the barrier top. For a channel gap of 1.3 eV, thermally assisted tunnelling just below the top raises the current to about $5\times10^{-8}$ A/cm$^2$ in the uniform field; for the actual potential profile, whose barrier is slightly higher and wider, the total is about $1.6\times10^{-8}$ A/cm$^2$. Larger gaps lower the current, because the emitted electrons need empty states in the channel. For a gap of 1.3 to 2.0 eV the channel conduction edge lies 0.71 to 1.41 eV above the gate Fermi energy. For gaps above about 1.44 eV that edge, and not the oxide barrier, sets the activation energy, and at 2.0 eV the same formula gives of order $10^{-17}$ A/cm$^2$, or about $10^{-16}$ A/cm$^2$ if only the total energy, and not the energy of motion normal to the film, has to exceed the edge. Neither estimate includes conduction through defects, which can dominate in a poor film. The numerical output below lists the inputs and the main values; the variants quoted as caveats are not included in it.

## Table of computed values

```
INPUTS (rough, Ga2O3 oxide on a hole-conducting monolayer)
oxide thickness: 10.0 nm
oxide permittivity: 10.0
each charge group: 1.00e+12 e/cm2
near-gate sheet distance: 1.0 nm
gate work function: 5.00 eV
channel ionization energy: 5.30 eV
hole mass: 0.50 m_e
spin-valley degeneracy: 2
channel acceptors: 1.00e+12 cm^-2
temperature: 300 K
RESULTS
oxide capacitance: 0.8854 uF/cm2
neutral channel work function: 5.2588 eV
flat band without oxide charge: -0.2588 V
shift from near-gate sheet: -0.0181 V
shift from uniform bulk: -0.0905 V
shift from channel sheet: -0.1810 V
total shift: -0.2895 V
total shift, atomic units: -0.010640 hartree/e
flat band with charge, solver: -0.5484 V
peak oxide field at flat band: 0.543 MV/cm
TESTS
test profile: predicted shift: -0.10080 V
largest relative error, 3 densities: 8.9e-06
point-charge relative error: 6.7e-16
graded oxide: solver shift: -0.15800 V
graded oxide: general weight: -0.15800 V
graded oxide: plain distance: -0.12470 V
NEGLECTED EFFECTS (rough inputs)
charge standoff for fluctuations: 0.3 nm
rms potential, unscreened: 0.092 V
rms potential, linearly screened: 0.043 V
estimated disorder shift: 0.026 V
interlayer at channel: 1.0 nm, kappa 4.0
extra shift from interlayer: -0.028 V
shift change if kappa is 10% larger: 0.026 V
traps: 1.0e+12 /(cm2 eV) over 0.1 eV
trap shift, magnitude: 0.018 V
back gate: 1.0 V across 300 nm, kappa 3.9
back-gate shift, magnitude: 0.013 V
flat-band change at 400 K: 0.024 V
rough breakdown field: 5.0 MV/cm
peak field / breakdown: 0.11
oxide: affinity 4.0 eV, mass 0.3 m_e, optical kappa 3.6
gate electron barrier: 1.00 eV
WKB exponent, gate to channel: 51.1
image-force barrier lowering: 0.147 eV
thermionic current from gate: 1.5e-08 A/cm2
```
